# Epsilon-near-zero point and Berreman absorption: notes in the margin

**The claim and its conventions.** Fields vary as $e^{-i\omega t}$, so a passive medium has $\mathrm{Im}\,\varepsilon\ge 0$. The relative permittivity of a free-carrier film is

$$\varepsilon(\omega)=\varepsilon_\infty-\frac{\omega_p^2}{\omega^2+i\gamma\omega},\qquad \omega_p^2=\frac{Ne^2}{\varepsilon_0 m},$$

with carrier density $N$, effective mass $m$, elementary charge $e$ and damping rate $\gamma>0$. Write $\Omega=\omega_p/\sqrt{\varepsilon_\infty}$ for the screened plasma frequency and let $\Omega>\gamma$. Then $\mathrm{Re}\,\varepsilon=0$ at

$$\omega_0^2=\Omega^2-\gamma^2,\qquad \mathrm{Im}\,\varepsilon(\omega_0)=\frac{\varepsilon_\infty\gamma}{\omega_0},\qquad n=k=\sqrt{\tfrac12\mathrm{Im}\,\varepsilon(\omega_0)},$$

where $n+ik=\sqrt{\varepsilon}$. A film of thickness $d$ on a perfect conductor, lit from vacuum in p polarisation at angle $\theta$ from the normal, absorbs the fraction

$$A_1=4\,\frac{\omega d}{c}\,\frac{\sin^2\theta}{\cos\theta}\,\mathrm{Im}\!\left(-\frac1\varepsilon\right)$$

to first order in $d$, at fixed $\omega$, $\theta$ and $\varepsilon\neq0$.

**Geometry for both derivations.** The film fills $0<z<d$, vacuum lies at $z<0$, and the conductor begins at $z=d$. All media are non-magnetic. Fields carry the factor $e^{ik_xx}$ with $k_x=k_0\sin\theta$ and $k_0=\omega/c$.

## First derivation: permittivity and reflectance

**On "the real part vanishes".** Multiply numerator and denominator of the Drude term by $\omega-i\gamma$:

$$\frac{\omega_p^2}{\omega(\omega+i\gamma)}=\frac{\omega_p^2(\omega-i\gamma)}{\omega(\omega^2+\gamma^2)}.$$

Hence

$$\mathrm{Re}\,\varepsilon=\varepsilon_\infty-\frac{\omega_p^2}{\omega^2+\gamma^2},\qquad \mathrm{Im}\,\varepsilon=\frac{\gamma\,\omega_p^2}{\omega(\omega^2+\gamma^2)}.$$

The real part vanishes when $\omega^2+\gamma^2=\omega_p^2/\varepsilon_\infty=\Omega^2$. This has a positive solution because $\Omega>\gamma$. Putting $\omega_p^2/(\omega_0^2+\gamma^2)=\varepsilon_\infty$ into the imaginary part gives $\varepsilon_\infty\gamma/\omega_0$.

**On "n equals k".** At $\omega_0$ the permittivity is $i\varepsilon_2$ with $\varepsilon_2=\varepsilon_\infty\gamma/\omega_0$. Squaring $n+ik$ gives $n^2-k^2=0$ and $2nk=\varepsilon_2$. With $n$ and $k$ both positive, $n=k=\sqrt{\varepsilon_2/2}$. A vanishing real part of $\varepsilon$ therefore leaves a non-zero refractive index.

**On the field inside the film.** In p polarisation the magnetic field is $H_y=H(z)$, and the Ampère–Maxwell law gives

$$E_x=\frac{1}{i\omega\varepsilon_0\varepsilon}\frac{dH}{dz},\qquad E_z=-\frac{k_x}{\omega\varepsilon_0\varepsilon}H.$$

The wave equation in the film reads $H''=-\kappa^2H$ with $\kappa=k_0q$ and $q^2=\varepsilon-\sin^2\theta$. The conductor demands $E_x(d)=0$, so $H'(d)=0$ and $H=B\cos\kappa(d-z)$. At the top of the film

$$\frac{E_x}{H}\bigg|_{z=0}=-\,\frac{i\kappa\tan\kappa d}{\omega\varepsilon_0\varepsilon}.$$

**On matching to vacuum.** Let $r$ be the ratio of reflected to incident magnetic amplitude at $z=0$. In vacuum $H\propto e^{ik_zz}+re^{-ik_zz}$ with $k_z=k_0\cos\theta$, hence

$$\frac{E_x}{H}\bigg|_{z=0}=\frac{k_z}{\omega\varepsilon_0}\,\frac{1-r}{1+r}.$$

Both $E_x$ and $H_y$ are continuous, so

$$\zeta\equiv\frac{1-r}{1+r}=-\,\frac{iq\tan(k_0qd)}{\varepsilon\cos\theta},\qquad r=\frac{1-\zeta}{1+\zeta}.$$

With this definition of $r$ the bare conductor has $r=+1$. A definition through the tangential electric field would give $-1$ and the same $|r|^2$.

**On "absorption is what is not reflected".** No power enters a perfect conductor, so $A=1-|r|^2$. Since $|1+\zeta|^2-|1-\zeta|^2=4\,\mathrm{Re}\,\zeta$,

$$A=\frac{4\,\mathrm{Re}\,\zeta}{|1+\zeta|^2}.$$

**On the first order in thickness.** As $d\to0$, $\tan(k_0qd)\to k_0qd$, and the square root in $q$ disappears:

$$\zeta\to-\,i\,\frac{k_0d}{\cos\theta}\,\frac{\varepsilon-\sin^2\theta}{\varepsilon}=-\,i\,\frac{k_0d}{\cos\theta}\left(1-\frac{\sin^2\theta}{\varepsilon}\right).$$

Because $\mathrm{Re}(-iX)=\mathrm{Im}\,X$, the real term 1 in the bracket drops out of $\mathrm{Re}\,\zeta$. What remains is

$$\mathrm{Re}\,\zeta=k_0d\,\frac{\sin^2\theta}{\cos\theta}\,\mathrm{Im}\!\left(-\frac1\varepsilon\right).$$

The denominator $|1+\zeta|^2$ equals 1 to the order needed, and $A_1=4\,\mathrm{Re}\,\zeta$ is the stated result.

## Second derivation: driven electrons and friction heat

**On what drives the electrons.** This route starts from Newton's law and calculates heat instead of reflectance. Let $u$ be the displacement of the carriers along $z$. They contribute the polarisation $-Neu$, and the bound charges supply $\varepsilon_\infty$, so

$$D_z=\varepsilon_0\varepsilon_\infty E_z-Neu.$$

Solve for $E_z$ and insert it in $m\ddot u+m\gamma\dot u=-eE_z$:

$$\ddot u+\gamma\dot u+\Omega^2u=-\frac{eD_z}{m\varepsilon_0\varepsilon_\infty},\qquad \Omega^2=\frac{Ne^2}{m\varepsilon_0\varepsilon_\infty}.$$

A free electron driven by $E_z$ has no restoring force. Driven by $D_z$, it has one, supplied by the charge that the displacement leaves on the two faces of the film.

**On the zero, from the phase of the field.** The steady amplitude is

$$u=-\frac{eD_z}{m\varepsilon_0\varepsilon_\infty}\,\frac{1}{\Omega^2-\omega^2-i\gamma\omega}.$$

Put this back into $E_z=(D_z+Neu)/(\varepsilon_0\varepsilon_\infty)$:

$$\frac{\varepsilon_0E_z}{D_z}=\frac1{\varepsilon_\infty}\left[1-\frac{\Omega^2}{\Omega^2-\omega^2-i\gamma\omega}\right].$$

This ratio is $1/\varepsilon$. The real part of $\varepsilon$ vanishes where $E_z$ and $D_z$ are a quarter period apart, that is, where the real part of the bracket vanishes:

$$(\Omega^2-\omega^2)^2+\gamma^2\omega^2=\Omega^2(\Omega^2-\omega^2).$$

Moving the right side to the left and dividing by $\omega^2$ leaves $\omega^2-\Omega^2+\gamma^2=0$, which is $\omega_0^2=\Omega^2-\gamma^2$. The imaginary part of the ratio gives, at any frequency,

$$\mathrm{Im}\!\left(-\frac1\varepsilon\right)=\frac{1}{\varepsilon_\infty}\,\frac{\gamma\omega\Omega^2}{(\omega^2-\Omega^2)^2+\gamma^2\omega^2}.$$

At $\omega_0$ the denominator of the last fraction is $\gamma^4+\gamma^2\omega_0^2=\gamma^2\Omega^2$. So $1/\varepsilon=-i\omega_0/(\varepsilon_\infty\gamma)$, and its inverse is $\varepsilon=i\varepsilon_\infty\gamma/\omega_0$.

**On "n equals k", from the skin effect.** For an isotropic medium the same $\varepsilon$ governs a transverse wave. At $\omega_0$ its total current density $\partial D/\partial t=-i\omega_0\varepsilon_0(i\varepsilon_2)E=\sigma E$ is in phase with $E$, with $\sigma=\omega_0\varepsilon_0\varepsilon_2$. Maxwell's equations then reduce to the diffusion equation

$$\frac{\partial^2E}{\partial z^2}=\mu_0\sigma\frac{\partial E}{\partial t}.$$

A solution $e^{i(Kz-\omega_0t)}$ needs $K^2=i\omega_0\mu_0\sigma$, hence $K=(1+i)/\delta$ with $\delta=\sqrt{2/(\omega_0\mu_0\sigma)}$. Comparison with $K=(\omega_0/c)(n+ik)$ gives $n=k=c/(\omega_0\delta)=\sqrt{\varepsilon_2/2}$.

**On the field at the mirror.** An incident p wave of amplitude $E_0$ has the components $E_0(\cos\theta,0,-\sin\theta)$. The wave reflected by a bare conductor has $E_0(-\cos\theta,0,-\sin\theta)$ at the surface: the tangential parts cancel and the normal parts add. Hence $|E_z|=2E_0\sin\theta$ in vacuum and $|D_z|=2\varepsilon_0E_0\sin\theta$.

**On why the film may borrow this field.** Faraday's law gives $\partial_zE_x=ik_xE_z+i\omega\mu_0H_y$. The right side stays bounded as $d\to0$, because a passive film reflects no more than it receives and $\varepsilon\ne0$ is fixed. Since $E_x$ vanishes at the conductor, it is of order $d$ throughout the film. The reflected amplitude thus differs from that of the bare mirror by order $d$. Continuity of $D_z$ carries the value $2\varepsilon_0E_0\sin\theta$ into the film, and $\partial_zD_z=-ik_xD_x$ changes it across the film by order $d^2$.

**On the heat.** Friction turns the mean power $Nm\gamma\omega^2|u|^2/2$ per volume into heat. With the amplitude found above,

$$p=\frac{\gamma\omega^2\Omega^2}{(\omega^2-\Omega^2)^2+\gamma^2\omega^2}\,\frac{|D_z|^2}{2\varepsilon_0\varepsilon_\infty}=\frac{\omega|D_z|^2}{2\varepsilon_0}\,\mathrm{Im}\!\left(-\frac1\varepsilon\right).$$

Motion along $x$ adds heat proportional to $|E_x|^2$, which integrates over the film to order $d^3$.

**On the factor 4 and the cosine.** Unit area of the surface receives the power $\tfrac12\varepsilon_0cE_0^2\cos\theta$. Therefore

$$A_1=\frac{p\,d}{\tfrac12\varepsilon_0cE_0^2\cos\theta}=4\,\frac{\omega d}{c}\,\frac{\sin^2\theta}{\cos\theta}\,\mathrm{Im}\!\left(-\frac1\varepsilon\right).$$

The 4 is the square of the field doubling at the mirror. The cosine comes from the oblique spread of the incident power.

## What each route assumes

**Shared premises.** The response is linear, local and isotropic. The film is uniform with flat, sharp faces, $\varepsilon_\infty$ and $\gamma$ do not depend on frequency, and $0<\theta<90^\circ$. The limit $d\to0$ is taken with $\gamma>0$ held fixed.

**The first route.** It assumes Maxwell's boundary conditions and a given permittivity. The Drude form enters the position of the zero and the value of $\mathrm{Im}\,\varepsilon$ there. The absorption formula holds for any passive $\varepsilon\ne0$, whatever the cause of the loss. Before the expansion in $d$, the expression for $A$ holds for any thickness.

**The second route.** It assumes a mechanical model: carriers of one mass $m$, a friction force $-m\gamma\dot u$, and no other loss. The permittivity is then a result. The route also assumes that the film does not alter the field that drives it, which the estimate in powers of $d$ justifies at first order. The second-order term would need the back-action of the film.

## The formula applied to a film

**On the input values.** Take a model of a Dy-doped CdO film on Au, with the Au replaced by a perfect conductor and lattice vibrations left out. The compiled high-frequency dielectric constant of CdO is $\varepsilon_\infty=$ 6.2 (Jiangang He 2017), and the doped film is assumed to share it. Let the zero lie at a vacuum wavelength of 2000 nm. The damping rate is assumed to be 3 × 10¹³ s⁻¹ and the effective mass 0.2 electron masses.

**On the values at the zero.** The photon energy is 0.620 eV. The model needs $N=\varepsilon_0m\varepsilon_\infty(\omega_0^2+\gamma^2)/e^2=$ 3.46 × 10²⁰ cm⁻³. At the zero $\mathrm{Im}\,\varepsilon=$ 0.197 and $n=k=$ 0.314. At $\theta=$ 45° the first-order normal field in the film is $2\sin\theta/\mathrm{Im}\,\varepsilon=$ 7.16 times the incident amplitude.

**On "the absorption peaks at the zero".** To first order in $d$ it does not, for fixed $d$ and $\theta$. Multiply the loss function by the factor $\omega$ in $A_1$:

$$\omega\,\mathrm{Im}\!\left(-\frac1\varepsilon\right)=\frac{\Omega^2}{\varepsilon_\infty}\,\frac{\gamma}{(\omega-\Omega^2/\omega)^2+\gamma^2}.$$

The maximum lies at $\omega=\Omega$, above $\omega_0$. Half the maximum is reached where $\omega-\Omega^2/\omega=\pm\gamma$. The positive solutions are $\sqrt{\Omega^2+\gamma^2/4}\pm\gamma/2$, so the full width at half maximum is $\gamma$. To first order in $d$, the peak in the model film sits 1.01 nm below the wavelength of the zero, and the width is 19.7 meV.

**On "d much smaller than the wavelength".** This condition does not suffice. From $A=4\,\mathrm{Re}\,\zeta/|1+\zeta|^2$ the next term follows:

$$A=A_1-\tfrac12A_1^2+O(d^3).$$

First order thus requires $A_1\ll1$ as well, and $A_1$ contains $1/\mathrm{Im}\,\varepsilon$ at the zero. The table compares $A_1$ with the full expression at $\omega_0$ and $\theta=$ 45°.

| $d$ (nm) | $d/\lambda$ | $A_1$ | full $A$ |
|---|---|---|---|
| 2 | 0.00100 | 0.0900 | 0.0861 |
| 10 | 0.00500 | 0.450 | 0.363 |
| 40 | 0.0200 | 1.80 | 0.843 |

In the last row $A_1$ exceeds 1, which no absorbed fraction can do, although $d/\lambda$ is small.

**On s polarisation.** Here the electric field is parallel to the film and vanishes at the conductor. Its slope is continuous at the upper face, so to lowest order $|E_y|=2E_0k_0\cos\theta\,(d-z)$ in the film. Integrating the mean heat density $\tfrac12\omega\varepsilon_0\,\mathrm{Im}\,\varepsilon\,|E_y|^2$ and dividing by the incident power gives

$$A_s=\tfrac43(k_0d)^3\cos\theta\;\mathrm{Im}\,\varepsilon.$$

For the film of 2 nm this is 4.62 × 10⁻⁸. The first-order absorption belongs to the normal field, which s polarisation lacks.